# Kaptein's net-effect sign rule from S-T0 mixing and diffusive re-encounters: test program

```python
"""Kaptein's net-effect rule for nuclear polarisation from radical pairs.

Result under test: the sign of the net polarisation of a nucleus on radical a is
    mu * eps * sign(delta_g) * sign(A)     (+ absorption, - emission)
mu = +1 triplet or free pairs, -1 singlet; eps = +1 cage, -1 escape products.
delta_g = g_a - g_b; A = hyperfine energy; Q = S-T0 mixing matrix element.
Pairs leave contact at separation r0 and re-encounter at d; D = diffusion
coefficient times hbar (eV angstrom^2); times are in 1/eV (hbar = 1).
F = probability that a pair returns with S and T0 interchanged; for small Q
it grows as sqrt(|Q|). lam = reaction probability of a singlet at contact.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded

zeeman = 4.0e-4        # Bohr magneton times field, eV
delta_g = 1.0e-3
A = 2.0e-7             # eV
D = 1.0e-4             # eV angstrom^2
d, r0 = 6.0, 8.0       # angstrom
lam = 0.5
kT = 0.025             # eV
p = d / r0
gap = r0 - d
kappa = 1 - lam
proton_split = 2 * sc.value("proton mag. mom. to Bohr magneton ratio") * zeeman

# ---------- spin dynamics from the full Hamiltonian ----------
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)
singlet = np.array([0, 1, -1, 0]) / np.sqrt(2)
triplet0 = np.array([0, 1, 1, 0]) / np.sqrt(2)


def embed(op, site, n_spins):
    out = np.eye(1)
    for j in range(n_spins):
        out = np.kron(out, op if j == site else np.eye(2))
    return out


def hamiltonian(dg, couplings):
    n = 2 + len(couplings)
    h = zeeman * ((2 + dg) * embed(sz, 0, n) + 2 * embed(sz, 1, n))
    for j, coupling in enumerate(couplings):
        h = h - proton_split * embed(sz, 2 + j, n)
        for op in (sx, sy, sz):
            h = h + coupling * embed(op, 0, n) @ embed(op, 2 + j, n)
    return h


def nuclear_state(ms):
    v = np.ones(1)
    for m in ms:
        v = np.kron(v, [1.0, 0.0] if m > 0 else [0.0, 1.0])
    return v


def mixing(dg, couplings, ms):
    v = nuclear_state(ms)
    h = hamiltonian(dg, couplings)
    return (np.kron(triplet0, v) @ h @ np.kron(singlet, v)).real


Q = {m: 0.5 * (delta_g * zeeman + A * m) for m in (0.5, -0.5)}
energies, vectors = np.linalg.eigh(hamiltonian(delta_g, [A]))
spin_error = 0.0
for m in Q:
    assert abs(mixing(delta_g, [A], [m]) - Q[m]) < 1e-6 * abs(Q[m])
    start = vectors.conj().T @ np.kron(triplet0, nuclear_state([m]))
    for t in np.linspace(0, 2 * np.pi / abs(Q[m]), 60):
        psi = vectors @ (np.exp(-1j * energies * t) * start)
        p_s = np.sum(abs(singlet @ psi.reshape(4, 2)) ** 2)
        spin_error = max(spin_error, abs(p_s - np.sin(Q[m] * t) ** 2))
# the flip-flop part of the hyperfine term shifts the phase slightly
assert spin_error < 2e-3


# ---------- diffusive re-encounter ----------
def density(t):
    return p * gap / np.sqrt(4 * np.pi * D * t**3) * np.exp(-gap**2 / (4 * D * t))


def flip_quadrature(q):
    """Time integral of density(t) * sin(q t)^2, with u = |q| t."""
    q = abs(q)

    def g(u):
        return density(u / q) / q

    head = quad(lambda u: g(u) * np.sin(u) ** 2, 0, 1, limit=300)[0]
    tail = quad(g, 1, np.inf, limit=300)[0]
    wave = quad(g, 1, np.inf, weight="cos", wvar=2.0, epsabs=1e-10,
                limit=300, limlst=200)[0]
    return head + 0.5 * (tail - wave)


def flip_formula(q, decay=0.0):
    root = np.sqrt((decay + 2j * abs(q)) / D)
    return 0.5 * p * (np.exp(-gap * np.sqrt(decay / D)) - np.exp(-gap * root).real)


def transform_grid(s, outer, h=0.02):
    """Finite differences for D (u'' + 2u'/r) = s u, u(d)=1, u(outer)=0."""
    n = int(round((outer - d) / h)) - 1
    r = d + h * np.arange(1, n + 1)
    up = D * (1 / h**2 + 1 / (r * h))
    low = D * (1 / h**2 - 1 / (r * h))
    band = np.zeros((3, n), complex)
    band[0, 1:] = up[:-1]
    band[1] = -2 * D / h**2 - s
    band[2, :-1] = low[1:]
    rhs = np.zeros(n, complex)
    rhs[0] = -low[0]
    return solve_banded((1, 1), band, rhs)[int(round(gap / h)) - 1]


p_grid = (2 * transform_grid(0, 1000.0) - transform_grid(0, 500.0)).real
assert abs(p_grid - p) < 2e-4      # remainder of the outer-radius extrapolation
x, F, F_time, F_grid = {}, {}, {}, {}
for m in Q:
    x[m] = gap * np.sqrt(abs(Q[m]) / D)
    F[m] = 0.5 * p * (1 - np.exp(-x[m]) * np.cos(x[m]))
    F_time[m] = flip_quadrature(Q[m])
    F_grid[m] = 0.5 * (p - transform_grid(2j * Q[m], 600.0).real)
    assert abs(F_time[m] - F[m]) < 1e-6
    assert abs(F_grid[m] - F[m]) < 2e-5

# square-root law, and its loss when the radicals have a short lifetime
q_small = 1e-9
slope_free = np.log(flip_quadrature(4 * q_small) / flip_quadrature(q_small)) / np.log(4)
assert abs(slope_free - 0.5) < 2e-3
decay = 1e-7


def flip_decaying(q):
    return quad(lambda u: density(u / decay) / decay * np.exp(-u)
                * np.sin(q * u / decay) ** 2, 0, 60, epsabs=0, epsrel=1e-8,
                limit=500)[0]


slope_decay = np.log(flip_decaying(2 * q_small) / flip_decaying(q_small)) / np.log(2)
assert abs(slope_decay - 2) < 1e-2
assert abs(flip_decaying(q_small) / flip_formula(q_small, decay) - 1) < 1e-4


# ---------- all re-encounters, summed one by one ----------
def products(flip, start, first_reaction=0.0):
    """Cage and escape yields; start = (S, T0) populations leaving contact."""
    step = np.array([[p - flip, flip], [flip, p - flip]])
    pop = np.array(start, float)
    cage, escape = first_reaction, 0.0
    for _ in range(300):
        escape += (1 - p) * pop.sum()
        pop = step @ pop
        cage += lam * pop[0]
        pop[0] *= kappa
    return cage, escape


a = (1 - p) * (1 - kappa * p)
c = 1 + kappa - 2 * kappa * p
Y_T, Y_S = {}, {}
for m in Q:
    Y_T[m] = lam * F[m] / (a + c * F[m])
    Y_S[m] = lam * (p * (1 - p) - (1 - 2 * p) * F[m]) / (a + c * F[m])
    assert abs(products(F_time[m], (0, 1))[0] - Y_T[m]) < 1e-5
    assert abs(products(F_time[m], (1, 0))[0] - Y_S[m]) < 1e-5
q_weak = 1e-10
weak_sum = products(flip_quadrature(q_weak), (0, 1))[0]
weak_law = lam / (1 - kappa * p) * d / 2 * np.sqrt(q_weak / D)
assert abs(weak_sum / weak_law - 1) < 1e-2    # next order is linear in F

# ---------- the sign rule in every case ----------
# start populations, reaction at first contact, unmixed T+- weight, mu
precursors = {"triplet": ((0, 1), 0.0, 2.0, 1),
              "singlet": ((1, 0), 0.0, 0.0, -1),
              "free pair": ((kappa / 2, 0.5), lam / 2, 1.0, 1)}
polarisation = {}
cases = 0
for sg, sa in itertools.product((1, -1), repeat=2):
    flips = [flip_quadrature(mixing(sg * delta_g, [sa * A], [m])) for m in (0.5, -0.5)]
    for name, (start, first, spectators, mu) in precursors.items():
        (cage_up, esc_up), (cage_dn, esc_dn) = [products(f, start, first) for f in flips]
        cage_pol = (cage_up - cage_dn) / (cage_up + cage_dn)
        esc_pol = (esc_up - esc_dn) / (esc_up + esc_dn + 2 * spectators)
        for eps, value in ((1, cage_pol), (-1, esc_pol)):
            assert abs(value) > 1e-4
            assert np.sign(value) == mu * eps * sg * sa
            cases += 1
        if sg == sa == 1:
            polarisation[name] = (cage_pol, esc_pol)

# ---------- where the rule stops ----------
q_limit = D * (3 * np.pi / 4 / gap) ** 2
assert flip_quadrature(1.1 * q_limit) > flip_quadrature(1.4 * q_limit)
assert flip_quadrature(0.6 * q_limit) < flip_quadrature(0.9 * q_limit)
A2 = 5.0e-7
small_dg = 1.0e-4


def two_nuclei_polarisation(dg):
    total = {}
    for m in (0.5, -0.5):
        total[m] = sum(products(flip_quadrature(mixing(dg, [A, A2], [m, m2])), (0, 1))[0]
                       for m2 in (0.5, -0.5))
    return (total[0.5] - total[-0.5]) / (total[0.5] + total[-0.5])


pol_reversed = two_nuclei_polarisation(small_dg)
pol_regular = two_nuclei_polarisation(delta_g)
assert small_dg * zeeman + A / 2 < A2 / 2 and pol_reversed < 0
assert delta_g * zeeman > A2 / 2 and pol_regular > 0

thermal = np.tanh(proton_split / (2 * kT))
hbar_ev = sc.hbar / sc.e

print(f"Bohr magneton times field: {zeeman:.1e} eV")
print(f"delta g: {delta_g:.1e} (no unit)")
print(f"delta g Zeeman difference: {delta_g * zeeman:.2e} eV")
print(f"hyperfine energy A: {A:.1e} eV")
print(f"hbar times diffusion coefficient: {D:.1e} eV angstrom^2")
print(f"contact distance d: {d:.1f} angstrom; start r0: {r0:.1f} angstrom")
print(f"singlet reaction probability per contact: {lam:.2f}")
print(f"thermal energy kT: {kT:.3f} eV")
print(f"return probability p: {p:.4f}; from grid: {p_grid:.4f}")
print(f"largest error of sin^2 law against full spin dynamics: {spin_error:.1e}")
for m, tag in ((0.5, "m=+1/2"), (-0.5, "m=-1/2")):
    print(f"{tag}: mixing energy Q: {Q[m]:.3e} eV = {Q[m] / hbar_ev:.3e} rad/s")
    print(f"{tag}: x: {x[m]:.5f} (no unit)")
    print(f"{tag}: F formula: {F[m]:.6f}; time integral: {F_time[m]:.6f}; grid: {F_grid[m]:.6f}")
    print(f"{tag}: F leading square-root term: {0.5 * p * x[m]:.6f}")
    print(f"{tag}: repeated-encounter yield, T0 start: {Y_T[m]:.5f}; S start: {Y_S[m]:.5f}")
print(f"power of Q in F, long-lived radicals: {slope_free:.4f}")
print(f"power of Q in F, decay energy {decay:.1e} eV: {slope_decay:.4f}")
print(f"Q values used for these powers start at: {q_small:.1e} eV")
print(f"weak mixing Q={q_weak:.1e} eV: yield sum {weak_sum:.4e}, square-root law {weak_law:.4e}")
for name, (cage_pol, esc_pol) in polarisation.items():
    print(f"{name}: polarisation of cage {cage_pol:+.5f}, of escape {esc_pol:+.5f}")
print(f"sign-rule cases computed and agreeing: {cases}")
print(f"proton Zeeman splitting: {proton_split:.4e} eV")
print(f"thermal proton polarisation: {thermal:.3e}")
print(f"triplet cage polarisation over thermal: {polarisation['triplet'][0] / thermal:.0f}")
print(f"mixing energy at which F stops rising: {q_limit:.3e} eV")
print(f"second nucleus hyperfine energy: {A2:.1e} eV")
print(f"two nuclei, delta g {small_dg:.1e}: triplet cage polarisation {pol_reversed:+.5f}")
print(f"two nuclei, delta g {delta_g:.1e}: triplet cage polarisation {pol_regular:+.5f}")
print("all assertions hold")
```

Running it gives:

```
Bohr magneton times field: 4.0e-04 eV
delta g: 1.0e-03 (no unit)
delta g Zeeman difference: 4.00e-07 eV
hyperfine energy A: 2.0e-07 eV
hbar times diffusion coefficient: 1.0e-04 eV angstrom^2
contact distance d: 6.0 angstrom; start r0: 8.0 angstrom
singlet reaction probability per contact: 0.50
thermal energy kT: 0.025 eV
return probability p: 0.7500; from grid: 0.7500
largest error of sin^2 law against full spin dynamics: 2.3e-04
m=+1/2: mixing energy Q: 2.500e-07 eV = 3.798e+08 rad/s
m=+1/2: x: 0.10000 (no unit)
m=+1/2: F formula: 0.037381; time integral: 0.037381; grid: 0.037381
m=+1/2: F leading square-root term: 0.037500
m=+1/2: repeated-encounter yield, T0 start: 0.10142; S start: 0.55943
m=-1/2: mixing energy Q: 1.500e-07 eV = 2.279e+08 rad/s
m=-1/2: x: 0.07746 (no unit)
m=-1/2: F formula: 0.028991; time integral: 0.028991; grid: 0.028991
m=-1/2: F leading square-root term: 0.029047
m=-1/2: repeated-encounter yield, T0 start: 0.08144; S start: 0.56742
power of Q in F, long-lived radicals: 0.5000
power of Q in F, decay energy 1.0e-07 eV: 1.9995
Q values used for these powers start at: 1.0e-09 eV
weak mixing Q=1.0e-10 eV: yield sum 2.3914e-03, square-root law 2.4000e-03
triplet: polarisation of cage +0.10927, of escape -0.00344
singlet: polarisation of cage -0.00709, of escape +0.00915
free pair: polarisation of cage +0.00915, of escape -0.00256
sign-rule cases computed and agreeing: 24
proton Zeeman splitting: 1.2168e-06 eV
thermal proton polarisation: 2.434e-05
triplet cage polarisation over thermal: 4490
mixing energy at which F stops rising: 1.388e-04 eV
second nucleus hyperfine energy: 5.0e-07 eV
two nuclei, delta g 1.0e-04: triplet cage polarisation -0.02056
two nuclei, delta g 1.0e-03: triplet cage polarisation +0.15946
all assertions hold
```
